# Why boundary traps can leave nanocrystalline grains with nearly flat bands: verification in Python

```python
"""Barrier of a fully depleted grain: Eb/kT = L^2 / (8 LD^2).

L  grain width, N donor density, eps permittivity, T temperature,
LD = sqrt(eps k T / (q^2 N)) Debye length set by the donor density.
Nt is the sheet density of boundary traps, D their depth below the
conduction band. u is the band-edge rise from the grain centre over kT.
The formula is tested against Poisson's equation solved together with
Boltzmann electrons and trap filling, where depletion is not assumed.
Lengths are in nm, densities in nm^-3 or nm^-2, energies in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import odeint
from scipy.optimize import brentq

q = const.e
kB = const.k / q                              # eV/K
eps_r, mass_r = 8.5, 0.28
N = 5e17 * 1e-21                              # nm^-3
Nt = 2e12 * 1e-14                             # nm^-2
D, T, L = 0.5, 300.0, 10.0
coulomb = q / const.epsilon_0 * 1e9           # q^2/eps0 in eV nm


def debye(temp):
    return np.sqrt(eps_r * kB * temp / (coulomb * N))


def band_density(temp):
    """Effective density of states of the conduction band, nm^-3."""
    mass = mass_r * const.m_e
    wave = const.h / np.sqrt(2 * np.pi * mass * const.k * temp)
    return 2 / (wave * 1e9) ** 3


def integrate_half_grain(logit, width, temp):
    """Integrate from centre to boundary; nu = central n/N."""
    nu = 1 / (1 + np.exp(-logit))
    deficit = 1 / (1 + np.exp(logit))         # 1 - nu without cancellation

    def slope(y, x):
        return [y[1], deficit - nu * np.expm1(-y[0])]

    end = width / (2 * debye(temp))
    y = odeint(slope, [0.0, 0.0], [0.0, end], rtol=1e-10, atol=1e-13)[-1]
    return nu, y[0], y[1]


def solve_grain(width, traps=Nt, depth=D, temp=T):
    """Return barrier/kT, central n/N and trap filling."""
    n1 = band_density(temp) * np.exp(-depth / (kB * temp))

    def filling(nu, u):
        n_boundary = N * nu * np.exp(-u)
        return n_boundary / (n_boundary + n1)

    def imbalance(logit):
        nu, u, du = integrate_half_grain(logit, width, temp)
        return traps * filling(nu, u) / (N * debye(temp)) - 2 * du

    root = brentq(imbalance, -60, 25, xtol=1e-11)
    nu, u, du = integrate_half_grain(root, width, temp)
    return u, nu, filling(nu, u)


def depleted(width, temp=T):
    return width ** 2 / (8 * debye(temp) ** 2)


kT, LD, Nc = kB * T, debye(T), band_density(T)
u_formula = depleted(L)
u_solved, nu_solved, fill_solved = solve_grain(L)

# Full depletion is an outcome of the solution, not an input.
assert nu_solved < 1e-5
assert abs(u_solved / u_formula - 1) < 1e-5
assert abs(fill_solved / (N * L / Nt) - 1) < 1e-5

# Adding traps equally to all boundaries does not raise the barrier
# once the grains are empty. Extra traps on only some boundaries can.
u_more_traps, _, fill_more = solve_grain(L, traps=10 * Nt)
assert abs(u_more_traps / u_solved - 1) < 1e-5

# The barrier in eV does not depend on temperature.
u_hot, nu_hot, _ = solve_grain(L, temp=400.0)
assert abs(u_hot * kB * 400.0 / (u_solved * kT) - 1) < 1e-4

# With identical boundaries and equal grain widths, the formula bounds
# the barrier for any trap density and depth.
largest_ratio, smallest_ratio = 0.0, 1.0
for width in (4.0, 12.0, 40.0):
    for traps in (0.1 * Nt, Nt, 10 * Nt):
        for depth in (0.1, 0.5, 0.9):
            ratio = solve_grain(width, traps, depth)[0] / depleted(width)
            largest_ratio = max(largest_ratio, ratio)
            smallest_ratio = min(smallest_ratio, ratio)
assert largest_ratio <= 1 + 1e-6
assert smallest_ratio < 0.9                  # cases short of depletion occur

# Narrow grain with too few traps: leftover electrons spread evenly.
few_width, few_traps = 5.0, 0.05 * Nt
u_few, nu_few, _ = solve_grain(few_width, traps=few_traps)
u_few_formula = few_traps * few_width / (8 * N * LD ** 2)
assert abs(u_few / u_few_formula - 1) < 0.03  # next order is (n/N)(L/LD)^2/48

# Wide grain with filled traps and a neutral centre.
u_wide, nu_wide, fill_wide = solve_grain(100.0)
wide_right = Nt ** 2 / (8 * N ** 2 * LD ** 2)
assert abs(u_wide - 1 + np.exp(-u_wide) - wide_right) < 0.03

# Cubic grains: three-dimensional periodic Poisson equation by FFT.
M = 32
rho = np.ones((M, M, M))
rho[0, :, :] -= M / 3
rho[:, 0, :] -= M / 3
rho[:, :, 0] -= M / 3
lam = (2 * np.cos(2 * np.pi * np.arange(M) / M) - 2) * (M / L) ** 2
lap = lam[:, None, None] + lam[None, :, None] + lam[None, None, :]
lap[0, 0, 0] = 1.0
rho_k = np.fft.fftn(rho)
rho_k[0, 0, 0] = 0.0
pot = np.fft.ifftn(rho_k / lap).real / LD ** 2
c = M // 2
u_face = pot[0, c, c] - pot[c, c, c]
u_edge = pot[0, 0, c] - pot[c, c, c]
u_corner = pot[0, 0, 0] - pot[c, c, c]
assert np.allclose([u_face, u_edge, u_corner],
                   np.array([1, 2, 3]) * u_formula / 3, rtol=1e-8)

# All traps filled by a gate, with laterally uniform compensation:
# Fourier sum over periodic charged sheets against the closed form.
m = np.arange(1, 200001, 2)
sheet_sum = np.sum(4 / (2 * np.pi * m / L) ** 2) / L
E_gate = coulomb / eps_r * Nt * sheet_sum
assert abs(E_gate / (coulomb * Nt * L / (8 * eps_r)) - 1) < 1e-5

# Quantum transmission between grain centres, energies in units of kT.
mass = mass_r * const.m_e
kinetic = const.hbar ** 2 / (2 * mass * const.k * T) * 1e18   # nm^2


def transmission(energy, heights, step):
    """Propagate an outgoing wave back through constant slices."""
    k = np.sqrt(energy / kinetic)
    psi, dpsi = np.ones_like(k, dtype=complex), 1j * k
    for height in heights[::-1]:
        p = np.sqrt((energy - height) / kinetic + 1e-14j)
        cosine, sine = np.cos(p * step), np.sin(p * step)
        psi, dpsi = (cosine * psi - sine / p * dpsi,
                     p * sine * psi + cosine * dpsi)
    return 4 / np.abs(psi + dpsi / (1j * k)) ** 2


test_E, test_V, test_w = np.array([0.7]), 2.0, 6.0
kappa = np.sqrt((test_V - test_E) / kinetic)
textbook = 1 / (1 + test_V ** 2 * np.sinh(kappa * test_w) ** 2
                / (4 * test_E * (test_V - test_E)))
assert np.allclose(transmission(test_E, np.full(60, test_V), test_w / 60),
                   textbook, rtol=1e-6)

slices = 200
x = (np.arange(slices) + 0.5) * L / slices - L / 2
barrier = u_formula * (1 - 2 * np.abs(x) / L) ** 2
s = np.linspace(1e-3, 5.5, 1500)
trans = transmission(s ** 2, barrier, L / slices)
assert np.all(trans <= 1 + 1e-8)
quantum_pass = np.trapezoid(trans * np.exp(-s ** 2) * 2 * s, s) \
    if hasattr(np, "trapezoid") else \
    np.trapz(trans * np.exp(-s ** 2) * 2 * s, s)
classical_pass = np.exp(-u_formula)

field = coulomb / eps_r * N * L / 2 * 10      # V/nm to MV/cm
drop = 5.0 / 10e3 * L                         # 5 V over 10 micrometres
one_donor = coulomb / (4 * np.pi * eps_r * L / 2)
wavelength = const.h / np.sqrt(2 * np.pi * mass * const.k * T) * 1e9

print(f"relative permittivity, mass: {eps_r}, {mass_r}")
print(f"donor density N: {N*1e21:.2e} cm^-3")
print(f"trap density Nt: {Nt*1e14:.2e} cm^-2; depth {D} eV")
print(f"temperature {T:.0f} K; kT = {kT*1e3:.2f} meV")
print(f"Debye length LD: {LD:.3f} nm")
print(f"grain width L: {L:.1f} nm")
print(f"donors per boundary area N L: {N*L*1e14:.2e} cm^-2")
print(f"depletion limit Nt/N: {Nt/N:.1f} nm")
print(f"barrier/kT, formula: {u_formula:.4f}")
print(f"barrier/kT, solved: {u_solved:.4f}")
print(f"barrier: {u_formula*kT*1e3:.2f} meV")
print(f"width for barrier = kT: {np.sqrt(8)*LD:.2f} nm")
print(f"trap filling: {fill_solved:.4f}")
print(f"central electron density: {nu_solved*N*1e21:.2e} cm^-3")
print(f"central n/N: {nu_solved:.2e}")
print(f"Ec - EF at centre: {kT*np.log(Nc/(nu_solved*N)):.3f} eV")
print(f"ten times the traps: barrier/kT {u_more_traps:.4f}, "
      f"filling {fill_more:.4f}")
print(f"at 400 K: barrier/kT {u_hot:.4f}, "
      f"{u_hot*kB*400*1e3:.2f} meV, n/N {nu_hot:.1e}")
print("width nm | formula/kT | solved/kT | solved meV | n/N | filling")
for width in (5.0, 10.0, 20.0, 30.0, 40.0, 60.0, 100.0):
    u, nu, fill = solve_grain(width)
    print(f"{width:5.0f} | {depleted(width):7.3f} | {u:6.3f} | "
          f"{u*kT*1e3:6.1f} | {nu:.2e} | {fill:.4f}")
print(f"bound test, solved/formula: {smallest_ratio:.3f} "
      f"to {largest_ratio:.6f}")
print(f"few traps: L {few_width:.0f} nm, Nt {few_traps*1e14:.1e} cm^-2")
print(f"  barrier/kT solved {u_few:.4f}, limit {u_few_formula:.4f}, "
      f"n/N {nu_few:.3f}")
print(f"wide grain: Nt^2/(8 N^2 LD^2) = {wide_right:.3f}")
print(f"cube barrier/kT: face {u_face:.4f}, edge {u_edge:.4f}, "
      f"corner {u_corner:.4f}")
print(f"cube face barrier: {u_face*kT*1e3:.2f} meV")
print(f"all traps filled by gate: {E_gate*1e3:.1f} meV, "
      f"{E_gate/kT:.3f} kT")
print(f"mean donors in cube L^3: {N*L**3:.2f}")
print(f"one donor's energy at L/2: {one_donor*1e3:.1f} meV")
print(f"thermal wavelength: {wavelength:.2f} nm")
print(f"thermal pass fraction: classical {classical_pass:.4f}, "
      f"quantum {quantum_pass:.4f}")
print(f"quantum effective barrier: {-kT*np.log(quantum_pass)*1e3:.2f} meV")
print(f"band density Nc: {Nc*1e21:.2e} cm^-3; N/Nc {N/Nc:.3f}")
print(f"boundary field: {field:.4f} MV/cm")
print(f"drop per grain, 5 V over 10 um: {drop*1e3:.2f} meV/q")
print(f"barrier if permittivity 10 % lower: "
      f"{u_formula*kT/0.9*1e3:.2f} meV")
print("checks complete")
```

It prints:

```
relative permittivity, mass: 8.5, 0.28
donor density N: 5.00e+17 cm^-3
trap density Nt: 2.00e+12 cm^-2; depth 0.5 eV
temperature 300 K; kT = 25.85 meV
Debye length LD: 4.928 nm
grain width L: 10.0 nm
donors per boundary area N L: 5.00e+11 cm^-2
depletion limit Nt/N: 40.0 nm
barrier/kT, formula: 0.5147
barrier/kT, solved: 0.5147
barrier: 13.31 meV
width for barrier = kT: 13.94 nm
trap filling: 0.2500
central electron density: 8.26e+09 cm^-3
central n/N: 1.65e-08
Ec - EF at centre: 0.515 eV
ten times the traps: barrier/kT 0.5147, filling 0.0250
at 400 K: barrier/kT 0.3860, 13.31 meV, n/N 2.8e-06
width nm | formula/kT | solved/kT | solved meV | n/N | filling
    5 |   0.129 |  0.129 |    3.3 | 4.81e-09 | 0.1250
   10 |   0.515 |  0.515 |   13.3 | 1.65e-08 | 0.2500
   20 |   2.059 |  2.059 |   53.2 | 2.32e-07 | 0.5000
   30 |   4.632 |  4.632 |  119.7 | 9.13e-06 | 0.7500
   40 |   8.235 |  8.160 |  211.0 | 1.82e-02 | 0.9943
   60 |  18.528 |  9.064 |  234.3 | 8.35e-01 | 0.9997
  100 |  51.467 |  9.227 |  238.5 | 9.97e-01 | 0.9997
bound test, solved/formula: 0.041 to 1.000000
few traps: L 5 nm, Nt 1.0e+11 cm^-2
  barrier/kT solved 0.0508, limit 0.0515, n/N 0.610
wide grain: Nt^2/(8 N^2 LD^2) = 8.235
cube barrier/kT: face 0.1716, edge 0.3431, corner 0.5147
cube face barrier: 4.44 meV
all traps filled by gate: 53.2 meV, 2.059 kT
mean donors in cube L^3: 0.50
one donor's energy at L/2: 33.9 meV
thermal wavelength: 8.13 nm
thermal pass fraction: classical 0.5977, quantum 0.7864
quantum effective barrier: 6.21 meV
band density Nc: 3.72e+18 cm^-3; N/Nc 0.134
boundary field: 0.0532 MV/cm
drop per grain, 5 V over 10 um: 5.00 meV/q
barrier if permittivity 10 % lower: 14.78 meV
checks complete
```
